# Defect formation energies and off-stoichiometry of an ordered compound from supercells: a program that tests the result

```python
"""Defect formation energies and off-stoichiometry of an ordered compound AB.

Result under test: with raw supercell differences D_d = E_d - E_0, the formation
energy is eps_d = D_d - dnA*muA - dnB*muB, the site fraction is
c_d = exp(-eps_d/kT)/Z(sublattice), and the potentials obey
muA + muB = e_cell - kT*ln(Z_alpha*Z_beta).
Defects, in order: VA, VB (vacancies), AB (A on a beta site), BA (B on an alpha site).
x is the atomic fraction of B. Energies in eV, lengths in nm, temperatures in K.
All material parameters are round model values.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.optimize import brentq, linprog
from scipy.special import gammaln

k_B = constants.k / constants.e
NAMES = ["V_A", "V_B", "A_B", "B_A"]
DN = np.array([[-1, 0], [0, -1], [1, -1], [-1, 1]])

# species: 0 vacancy, 1 atom A, 2 atom B
BOND1 = np.array([[0, 0, 0], [0, -0.17, -0.21], [0, -0.21, 0.20]])
BOND2 = np.array([[0, 0, 0], [0, -0.02, -0.15], [0, -0.15, -0.15]])
ATOM = np.array([0.0, -3.83, -3.18])
E_A, E_B = -4.50, -3.50              # elemental solids, per atom
H_A3B, H_A2B3 = -1.96, -2.72         # neighbour formation energies per formula
a_cell = 0.29
T_anneal, T_service = 700.0, 400.0


def lattice(L):
    """First (8) and second (6) neighbour lists of the periodic CsCl lattice."""
    idx = np.arange(2 * L**3).reshape(2, L, L, L)
    first = []
    for s in itertools.product((0, 1), repeat=3):
        back = tuple(-v for v in s)
        first.append(np.stack([np.roll(idx[1], s, (0, 1, 2)),
                               np.roll(idx[0], back, (0, 1, 2))]))
    second = [np.roll(idx, s, ax) for ax in (1, 2, 3) for s in (1, -1)]
    return (np.stack(first, -1).reshape(-1, 8),
            np.stack(second, -1).reshape(-1, 6))


def perfect(L):
    return np.repeat([1, 2], L**3)


def energy(occ, nb, atom=ATOM):
    first, second = nb
    return (atom[occ].sum() + 0.5 * BOND1[occ[:, None], occ[first]].sum()
            + 0.5 * BOND2[occ[:, None], occ[second]].sum())


def supercell_data(L, atom=ATOM):
    nb, n = lattice(L), L**3
    E0 = energy(perfect(L), nb, atom)
    raw = []
    for site, species in [(0, 0), (n, 0), (n, 1), (0, 2)]:
        occ = perfect(L)
        occ[site] = species
        raw.append(energy(occ, nb, atom) - E0)
    return E0, E0 / n, np.array(raw)


def conserving(e, d):
    """Triple defect, vacancy pair, exchange, and the opposite triple defect."""
    return np.array([2*d[0] + d[2] + e, d[0] + d[1] + e,
                     d[2] + d[3], 2*d[1] + d[3] + e])


E0, e_cell, D = supercell_data(4)
E_T, E_S, E_X, E_T2 = conserving(e_cell, D)

# Supercell energies against bond counting, cell size and choice of energy zero
w, aa, bb = BOND1[1, 2], BOND2[1, 1], BOND2[2, 2]
hand = [-8*w - 6*aa - ATOM[1], -8*w - 6*bb - ATOM[2],
        8*(BOND1[1, 1] - w) + 6*(BOND2[1, 2] - bb) + ATOM[1] - ATOM[2],
        8*(BOND1[2, 2] - w) + 6*(BOND2[1, 2] - aa) + ATOM[2] - ATOM[1]]
assert np.allclose(D, hand, atol=1e-9)
assert np.allclose(supercell_data(5)[2], D, atol=1e-9)
_, e_s, D_s = supercell_data(4, ATOM + np.array([0, 0.7, -1.9]))
assert not np.allclose(D_s, D, atol=0.1)
assert np.allclose(conserving(e_s, D_s), conserving(e_cell, D), atol=1e-9)

# One supercell that holds a whole, well separated triple defect
L6 = 6
occ = perfect(L6)
grid = np.arange(2 * L6**3).reshape(2, L6, L6, L6)
occ[grid[0, 0, 0, 0]] = 0
occ[grid[0, 3, 0, 0]] = 0
occ[grid[1, 1, 3, 3]] = 1
assert (occ == 1).sum() == (occ == 2).sum() == L6**3 - 1
assert abs(energy(occ, lattice(L6)) - (L6**3 - 1)*e_cell - E_T) < 1e-8


def fractions(muA, muB, kT):
    eps = D - DN @ np.array([muA, muB])
    y = np.exp(-eps / kT)
    Za, Zb = 1 + y[0] + y[3], 1 + y[1] + y[2]
    return eps, y / np.array([Za, Zb, Zb, Za]), Za * Zb


def constrained_muB(muA, kT, work=0.0):
    """Solve the cell constraint for muB; work is stress work per added cell."""
    muB = e_cell - work - muA
    for _ in range(300):
        new = e_cell - work - muA - kT*np.log(fractions(muA, muB, kT)[2])
        if abs(new - muB) < 1e-15:
            break
        muB = new
    return new


def atoms_per_cell(c):
    return 1 - c[0] - c[3] + c[2], 1 - c[1] - c[2] + c[3]


def composition(c):
    nA, nB = atoms_per_cell(c)
    return nB / (nA + nB)


BRACKET = (E_A - 1.05, E_A - 0.30)


def solve(condition, kT, work=0.0):
    def f(muA):
        muB = constrained_muB(muA, kT, work)
        return condition(muA, muB, fractions(muA, muB, kT)[1])
    muA = brentq(f, *BRACKET, xtol=1e-14)
    muB = constrained_muB(muA, kT, work)
    eps, c, _ = fractions(muA, muB, kT)
    return muA, muB, eps, c


def at_x(x, T, work=0.0):
    return solve(lambda mA, mB, c: composition(c) - x, k_B*T, work)


def at_edge(p, q, H, T):
    E = p*E_A + q*E_B + H
    return solve(lambda mA, mB, c: p*mA + q*mB - E, k_B*T)


# Zero temperature: linear programme for cells and defects, duals = potentials
A_eq = np.column_stack([[1, 1], DN.T])
lp = {}
for side, atoms, holder in [("B-rich", [1, 1.01], 0), ("A-rich", [1.01, 1], 2)]:
    r = linprog(np.r_[e_cell, D], A_eq=A_eq, b_eq=atoms, method="highs")
    assert r.status == 0
    assert set(np.flatnonzero(r.x[1:] > 1e-8)) == {holder}
    mu = r.eqlin.marginals
    assert abs(mu.sum() - e_cell) < 1e-7
    lp[side] = mu
assert E_T < E_X < E_T2
assert abs(lp["A-rich"][0] - lp["B-rich"][0] - E_T/2) < 1e-7

# Canonical sum over all defect numbers at fixed atom numbers; hot, so that
# every defect kind contributes
T_hot, NA, NB = 2500.0, 8000, 8040
p, b, q = np.meshgrid(np.arange(1001), np.arange(41), np.arange(13), indexing="ij")
M = NB + b + p - q
v = M - NA + p - q
assert v.min() >= 0


def lf(n):
    return gammaln(n + 1.0)


logw = (2*lf(M) - lf(v) - lf(q) - lf(M - v - q) - lf(b) - lf(p) - lf(M - b - p)
        - (M*e_cell + v*D[0] + b*D[1] + p*D[2] + q*D[3]) / (k_B*T_hot))
weight = np.exp(logw - logw.max())
weight /= weight.sum()
c_sum = np.array([(weight * n / M).sum() for n in (v, b, p, q)])
c_hot = at_x(NB / (NA + NB), T_hot)[3]
sum_error = np.max(np.abs(c_hot/c_sum - 1))
assert sum_error < 0.01              # finite-size differences of order 1/defect number

# Dilute law and apparent energies
kT = k_B * T_anneal
K = np.exp(-E_T/kT)
states = {x: at_x(x, T_anneal) for x in (0.498, 0.500, 0.502)}
for x, st in states.items():
    cv = brentq(lambda c: c*c*(c - 4*(x - 0.5)) - 2*K, 1e-10, 0.1, xtol=1e-15)
    assert abs(st[3][0]/cv - 1) < 0.02
assert abs(states[0.5][3][0]/(2*K)**(1/3) - 1) < 1e-3


def apparent(x, i):
    lo, hi = T_anneal - 5, T_anneal + 5
    return -np.log(at_x(x, hi)[3][i]/at_x(x, lo)[3][i]) / (1/(k_B*hi) - 1/(k_B*lo))


slopes = [apparent(0.5, 0), apparent(0.498, 0), apparent(0.502, 2)]
assert np.allclose(slopes, [E_T/3, E_T/2, E_T], atol=0.01)

# Field edges, and the common tangent from the free energy itself
edges = {T: (at_edge(3, 1, H_A3B, T), at_edge(2, 3, H_A2B3, T))
         for T in (T_anneal, T_service)}


def gibbs_per_atom(x):
    c = at_x(x, T_anneal)[3]
    s = 0.0
    for i, j in ((0, 3), (1, 2)):
        part = np.array([c[i], c[j], 1 - c[i] - c[j]])
        s -= (part*np.log(part)).sum()
    return (e_cell + c @ D - kT*s) / sum(atoms_per_cell(c))


for st, (na, nb_, H) in zip(edges[T_anneal], [(3, 1, H_A3B), (2, 3, H_A2B3)]):
    x, h = composition(st[3]), 1e-5
    slope = (gibbs_per_atom(x + h) - gibbs_per_atom(x - h)) / (2*h)
    line = gibbs_per_atom(x) + (nb_/(na + nb_) - x)*slope
    assert abs(line - (na*E_A + nb_*E_B + H)/(na + nb_)) < 1e-6
x_edge = {T: [composition(s[3]) for s in edges[T]] for T in edges}
assert x_edge[T_anneal][0] < 0.498 and x_edge[T_anneal][1] > 0.502
assert x_edge[T_service][0] > 0.498 and x_edge[T_service][1] < 0.502


# Defect interactions: pair supercells, then heat-bath sampling of the full lattice
def pair_energy(site_kind, species, raw):
    o = perfect(L6)
    o[grid[site_kind, 0, 0, 0]] = species
    o[grid[site_kind, 1, 0, 0]] = species
    return energy(o, lattice(L6)) - energy(perfect(L6), lattice(L6)) - 2*raw


def sample(muA, muB, sublattice, species, L=12, sweeps=2000, skip=200):
    rng = np.random.default_rng(7)
    first, second = lattice(L)
    o = perfect(L)
    parity = np.indices((L, L, L)).sum(0).ravel() % 2
    groups = [np.flatnonzero(parity == r) + s*L**3 for s in (0, 1) for r in (0, 1)]
    lists = [(g, first[g], second[g]) for g in groups]
    own = ATOM - np.array([0, muA, muB])
    total = 0.0
    for step in range(sweeps + skip):
        for g, n1, n2 in lists:
            h = own + BOND1[o[n1]].sum(1) + BOND2[o[n2]].sum(1)
            pr = np.exp(-(h - h.min(1, keepdims=True))/kT)
            cum = np.cumsum(pr, axis=1)
            o[g] = (rng.random(len(g))[:, None]*cum[:, -1:] > cum[:, :2]).sum(1)
        if step >= skip:
            total += np.mean(o[sublattice*L**3:(sublattice + 1)*L**3] == species)
    return total / sweeps


interaction = []
for st, sub, species, i in [(edges[T_anneal][0], 1, 1, 2),
                            (edges[T_anneal][1], 0, 0, 0)]:
    J = pair_energy(sub, species, D[i])
    y, f, c = np.exp(-st[2][i]/kT), np.exp(-J/kT) - 1, st[3][i]
    for _ in range(200):
        odds = y*(1 + c*f)**6
        c = odds/(1 + odds)
    mc = sample(st[0], st[1], sub, species)
    assert abs(mc/c - 1) < 0.04      # sampling noise and higher-order correlations
    interaction.append((J, st[3][i], c, mc))

# Other neglected effects
stress = 300e6
work = stress*(a_cell*1e-9)**3/constants.e
stress_factor = at_x(0.5, T_anneal, work)[3][0] / states[0.5][3][0]
assert abs(stress_factor/np.exp(work/(3*kT)) - 1) < 1e-3
S_triple = 2.0
E_mig, nu, distance = 1.5, 1e13, 50.0
times = [distance**2/(a_cell**2*nu*np.exp(-E_mig/(k_B*T)))
         for T in (T_anneal, T_service)]
cold = at_x(0.5, T_service)[3]

print(f"First-neighbour bonds AA, AB, BB: {BOND1[1,1]:.2f}, {w:.2f}, {BOND1[2,2]:.2f} eV")
print(f"Second-neighbour bonds AA, AB, BB: {aa:.2f}, {BOND2[1,2]:.2f}, {bb:.2f} eV")
print(f"One-atom energies A, B: {ATOM[1]:.2f}, {ATOM[2]:.2f} eV")
print(f"Elemental energies A, B: {E_A:.2f}, {E_B:.2f} eV/atom")
print(f"Neighbour formation energies A3B, A2B3: {H_A3B:.2f}, {H_A2B3:.2f} eV/formula")
print(f"Perfect 128-site supercell: {E0:.3f} eV; per cell: {e_cell:.3f} eV")
print(f"Compound formation energy: {e_cell-E_A-E_B:.3f} eV/cell")
for n, d, el in zip(NAMES, D, D - DN @ np.array([E_A, E_B])):
    print(f"{n}: supercell {E0+d:.3f} eV, raw D {d:.3f} eV, at elemental mu {el:.3f} eV")
print(f"Triple defect E_T: {E_T:.3f} eV; vacancy pair E_S: {E_S:.3f} eV")
print(f"Exchange E_X: {E_X:.3f} eV; opposite triple defect: {E_T2:.3f} eV")
print(f"Triple defect with elemental mu (wrong): {E_T-(e_cell-E_A-E_B):.3f} eV")
for side, mu in lp.items():
    print(f"T=0 {side}: muA-E_A {mu[0]-E_A:.3f} eV, muB-E_B {mu[1]-E_B:.3f} eV")
print(f"kT at {T_anneal:.0f} K: {kT:.5f} eV; K = exp(-E_T/kT): {K:.3e}")
for x, (mA, mB, eps, c) in states.items():
    print(f"x={x:.3f}, {T_anneal:.0f} K: muA-E_A {mA-E_A:.4f} eV, muB-E_B {mB-E_B:.4f} eV")
    print("  eps V_A,V_B,A_B,B_A (eV): " + ", ".join(f"{v_:.4f}" for v_ in eps))
    print("  site fractions, same order: " + ", ".join(f"{v_:.3e}" for v_ in c))
density = states[0.5][3][0]/(a_cell*1e-7)**3
print(f"Cell edge {a_cell:.2f} nm; V_A density at x=0.5, {T_anneal:.0f} K: {density:.2e} cm^-3")
print(f"Apparent energy V_A at x=0.500: {slopes[0]:.4f} eV")
print(f"Apparent energy V_A at x=0.498: {slopes[1]:.4f} eV")
print(f"Apparent energy A_B at x=0.502: {slopes[2]:.4f} eV")
for T in edges:
    print(f"Field at {T:.0f} K: x from {x_edge[T][0]:.5f} to {x_edge[T][1]:.5f}")
for label, st in zip(("A3B", "A2B3"), edges[T_anneal]):
    print(f"Edge with {label}, {T_anneal:.0f} K: muA-E_A {st[0]-E_A:.4f} eV, "
          f"eps V_A {st[2][0]:.4f} eV, eps A_B {st[2][2]:.4f} eV")
print(f"Canonical sum at {T_hot:.0f} K, largest relative difference: {100*sum_error:.2f} %")
for label, (J, c0, c1, mc) in zip(("A_B at A3B edge", "V_A at A2B3 edge"), interaction):
    print(f"{label}: pair energy J {J:.3f} eV, independent {c0:.5f}")
    print(f"  neighbour-corrected {c1:.5f}, Monte Carlo {mc:.5f} (site fractions)")
print(f"Tension {stress/1e6:.0f} MPa: work {work:.4f} eV/cell, V_A factor {stress_factor:.3f}")
print(f"Vibrational entropy {S_triple:.0f} k per triple: V_A factor {np.exp(S_triple/3):.3f}")
print(f"V_A fraction at x=0.5, {T_service:.0f} K: {cold[0]:.3e}")
print(f"Frozen-in V_A excess at exact stoichiometry, {T_anneal:.0f} K over {T_service:.0f} K: "
      f"factor {states[0.5][3][0]/cold[0]:.0f}")
print(f"Migration energy {E_mig:.1f} eV, attempt rate {nu:.0e} 1/s, distance {distance:.0f} nm")
print(f"Vacancy diffusion time scale, distance squared over diffusivity: {times[0]:.3g} s at {T_anneal:.0f} K, "
      f"{times[1]:.3g} s at {T_service:.0f} K")
print("finished without a failed check")
```

Running it gives:

```
First-neighbour bonds AA, AB, BB: -0.17, -0.21, 0.20 eV
Second-neighbour bonds AA, AB, BB: -0.02, -0.15, -0.15 eV
One-atom energies A, B: -3.83, -3.18 eV
Elemental energies A, B: -4.50, -3.50 eV/atom
Neighbour formation energies A3B, A2B3: -1.96, -2.72 eV/formula
Perfect 128-site supercell: -588.800 eV; per cell: -9.200 eV
Compound formation energy: -1.200 eV/cell
V_A: supercell -583.170 eV, raw D 5.630 eV, at elemental mu 1.130 eV
V_B: supercell -583.040 eV, raw D 5.760 eV, at elemental mu 2.260 eV
A_B: supercell -589.130 eV, raw D -0.330 eV, at elemental mu 0.670 eV
B_A: supercell -585.650 eV, raw D 3.150 eV, at elemental mu 2.150 eV
Triple defect E_T: 1.730 eV; vacancy pair E_S: 2.190 eV
Exchange E_X: 2.820 eV; opposite triple defect: 5.470 eV
Triple defect with elemental mu (wrong): 2.930 eV
T=0 B-rich: muA-E_A -1.130 eV, muB-E_B -0.070 eV
T=0 A-rich: muA-E_A -0.265 eV, muB-E_B -0.935 eV
kT at 700 K: 0.06032 eV; K = exp(-E_T/kT): 3.504e-13
x=0.498, 700 K: muA-E_A -0.4315 eV, muB-E_B -0.7687 eV
  eps V_A,V_B,A_B,B_A (eV): 0.6985, 1.4913, 0.3327, 2.4873
  site fractions, same order: 9.354e-06, 1.827e-11, 4.005e-03, 1.238e-18
x=0.500, 700 K: muA-E_A -0.5673 eV, muB-E_B -0.6327 eV
  eps V_A,V_B,A_B,B_A (eV): 0.5627, 1.6273, 0.6045, 2.2155
  site fractions, same order: 8.882e-05, 1.924e-12, 4.441e-05, 1.120e-16
x=0.502, 700 K: muA-E_A -0.8390 eV, muB-E_B -0.3615 eV
  eps V_A,V_B,A_B,B_A (eV): 0.2910, 1.8985, 1.1475, 1.6725
  site fractions, same order: 7.968e-03, 2.145e-14, 5.475e-09, 9.017e-13
Cell edge 0.29 nm; V_A density at x=0.5, 700 K: 3.64e+18 cm^-3
Apparent energy V_A at x=0.500: 0.5766 eV
Apparent energy V_A at x=0.498: 0.8645 eV
Apparent energy A_B at x=0.502: 1.7300 eV
Field at 700 K: x from 0.48870 to 0.50413
Field at 400 K: x from 0.49937 to 0.50018
Edge with A3B, 700 K: muA-E_A -0.3793 eV, eps V_A 0.7507 eV, eps A_B 0.2272 eV
Edge with A2B3, 700 K: muA-E_A -0.8830 eV, eps V_A 0.2470 eV, eps A_B 1.2350 eV
Canonical sum at 2500 K, largest relative difference: 0.13 %
A_B at A3B edge: pair energy J 0.130 eV, independent 0.02259
  neighbour-corrected 0.02031, Monte Carlo 0.02029 (site fractions)
V_A at A2B3 edge: pair energy J -0.020 eV, independent 0.01638
  neighbour-corrected 0.01704, Monte Carlo 0.01705 (site fractions)
Tension 300 MPa: work 0.0457 eV/cell, V_A factor 1.287
Vibrational entropy 2 k per triple: V_A factor 1.948
V_A fraction at x=0.5, 400 K: 6.834e-08
Frozen-in V_A excess at exact stoichiometry, 700 K over 400 K: factor 1300
Migration energy 1.5 eV, attempt rate 1e+13 1/s, distance 50 nm
Vacancy diffusion time scale, distance squared over diffusivity: 187 s at 700 K, 2.36e+10 s at 400 K
finished without a failed check
```
